# Solvent enhancement factor and its lower bound: copper with dilute zinc

## Problem

I consider a model of a copper wiring alloy: an fcc solvent A (copper) with a small site fraction $c$ of solute B (zinc). The diffusion data are assumed parameters of this model, all at one temperature:

| quantity | assumed value |
|---|---|
| solvent tracer diffusivity at $c=0$, $D_0 = D_A(0)$ | 2.0 × 10⁻¹³ m²/s |
| solute tracer diffusivity at $c\to 0$, $D_2$ | 7.0 × 10⁻¹³ m²/s |
| correlation factor of the solute, $f_2$ | 0.5 |
| frequency ratio $w_4/w_0$, used in the cross-check | 1.2 |

The alloy has $c=$ 1 percent. Define $b$ by $D_A(c)=D_A(0)(1+bc)$ to first order in $c$.

1. Derive $b$ and evaluate $D_A(c)$.
2. Find the lower bound on $b$ when $D_2/D_0$ is known but $f_2$ is not.
3. A made-up reading says that the same alloy has a solvent diffusivity 8 percent below $D_0$. Decide whether the model allows it.

## Premises and notation

I use the five-frequency model. Each $w$ is the rate at which a vacancy exchanges with one particular neighbouring atom:

- $w_1$: with a solvent atom, the vacancy being next to the solute before and after the jump;
- $w_2$: with the solute;
- $w_3$: with a solvent atom, the vacancy leaving the solute's nearest-neighbour shell;
- $w_4$: with a solvent atom, the vacancy entering that shell;
- $w_0$: with a solvent atom, the vacancy being outside the shell before and after.

Vacancies are in equilibrium, solutes do not interact with each other, and a vacancy interacts with a solute at nearest-neighbour distance alone. I keep terms up to first order in $c$ and neglect any change of the jump length with $c$.

For correlations I take two further premises. A vacancy that has left the solute's first shell carries no memory of direction. All solvent jumps have the same partial correlation factor $f_0$, the tracer correlation factor of the pure solvent.

## Solution

### Step 1: count the sites that matter

I pick one solvent atom and one vacancy next to it. In units of half the cube edge, the vacancy is at $(0,0,0)$ and the atom at $(1,1,0)$. A solute changes the rate of their exchange if it is next to the vacancy, to the atom, or to both.

The sites next to both are $(1,0,\pm1)$ and $(0,1,\pm1)$, which makes 4. The vacancy has 12 neighbours. Removing the atom itself and the 4 shared sites leaves 7 sites next to the vacancy alone. By symmetry, 7 sites are next to the atom alone. The total is $4+7+7=18$.

Let $c_v$ be the equilibrium vacancy fraction in pure solvent, and $K$ the factor by which a neighbouring solute multiplies the weight of a vacancy site. Detailed balance between leaving and entering the shell gives

$$K w_3 = w_4,\qquad K=\frac{w_4}{w_3}.$$

A solute on one of the 18 sites replaces the product (vacancy weight × jump rate) $c_v w_0$ as follows:

| solute position | sites | new product |
|---|---|---|
| next to both | 4 | $c_v K w_1$ |
| next to the vacancy alone | 7 | $c_v K w_3 = c_v w_4$ |
| next to the atom alone | 7 | $c_v w_4$ |

In the second row the vacancy leaves the solute when it jumps. In the third row it arrives next to the solute.

### Step 2: average over the solute positions

Each of the 18 sites holds a solute with probability $c$, apart from the weight $K$ already included. To first order in $c$ the contributions add:

$$\frac{D_A(c)}{D_A(0)}=1+c\left[4\left(\frac{w_4w_1}{w_3w_0}-1\right)+14\left(\frac{w_4}{w_0}-1\right)\right].$$

The common factor $f_0$ has cancelled. Therefore

$$b=-18+4\,\frac{w_4}{w_0}\left(\frac{w_1}{w_3}+\frac72\right).$$

The $-18$ is the loss of the 18 undisturbed environments. If all frequencies are equal, the second term is 18 and $b=0$, as it must be for a solute that is a tagged solvent atom.

### Step 3: correlation factor of the solute

I need $f_2$ in terms of the same frequencies. Let the vacancy sit next to the solute in the direction of the unit vector $\mathbf n$. Two mirror planes contain $\mathbf n$, so the mean direction of the next solute jump caused by this vacancy is $t\,\mathbf n$, with a scalar $t$. If the vacancy leaves the shell, its contribution is zero by the memory premise.

From its site the vacancy has one $w_2$ jump, four $w_1$ jumps and seven $w_3$ jumps. The four sites reached by $w_1$ have unit vectors that sum to $2\mathbf n$. Hence

$$t\,(4w_1+w_2+7w_3)=w_2+2w_1t,\qquad t=\frac{w_2}{2w_1+w_2+7w_3}.$$

After a solute jump along $\mathbf n$, the vacancy is behind the solute, at $-\mathbf n$. The mean direction of the next solute jump is therefore $-t\,\mathbf n$. Repeating this, the mean cosine between a jump and the $m$-th jump after it is $(-t)^m$, so

$$f_2=1+2\sum_{m=1}^{\infty}(-t)^m=\frac{1-t}{1+t}=\frac{w_1+\frac72w_3}{w_1+w_2+\frac72w_3}.$$

For equal frequencies the same expression gives the pure-solvent value within the memory premise,

$$f_0=\frac{9/2}{11/2}=\frac{9}{11}.$$

I use this $f_0$ throughout, so that solvent and solute are treated in the same approximation.

### Step 4: replace frequencies by diffusivities

Let $s$ be the jump length. A tracer has 12 neighbour sites, and its diffusivity is $s^2/6$ times its jump rate times its correlation factor:

$$D_0=2s^2c_vw_0f_0,\qquad D_2=2s^2c_v\frac{w_4}{w_3}w_2f_2.$$

In the ratio $s$ and $c_v$ cancel:

$$\frac{D_2}{D_0}=\frac{f_2}{f_0}\,\frac{w_4w_2}{w_0w_3}.$$

Step 3 also gives

$$\frac{f_2}{1-f_2}=\frac{w_1+\frac72w_3}{w_2}.$$

I divide the diffusivity ratio by $1-f_2$ and insert this:

$$f_0\,\frac{D_2/D_0}{1-f_2}=\frac{w_4}{w_0}\left(\frac{w_1}{w_3}+\frac72\right).$$

The right side is the combination in $b$, so

$$\boxed{\,b=-18+\frac{4f_0}{1-f_2}\,\frac{D_2}{D_0}\,}$$

### Step 5: numbers for part 1

The ratio of the diffusivities is

$D_2/D_0=$ (7.0 × 10⁻¹³ m²/s) / (2.0 × 10⁻¹³ m²/s) $=$ 3.50.

With $f_2=$ 0.5 the second term of $b$ is 22.9, and

$b=$ 4.91.

The product $bc$ is 4.91 percent. The solvent diffusivity in the alloy is

$D_A(c)=D_0(1+bc)=$ 2.098 × 10⁻¹³ m²/s.

In this model the solute speeds up the solvent.

**Cross-check with frequencies.** I want to see that positive frequencies can produce these data. With the assumed $w_4/w_0=$ 1.2, the relation at the end of Step 4 gives $w_1/w_3=$ 1.27, and the expression for $f_2/(1-f_2)$ gives $w_2/w_3=$ 4.77. Both are positive.

Back in the site count of Step 2, the 4 shared sites contribute 2.11 to $b$ and the other 14 sites contribute 2.80. Their sum is 4.91, in agreement with the boxed formula.

### Step 6: the lower bound, part 2

For positive finite frequencies $0<f_2<1$, so $1/(1-f_2)>1$. Hence

$$b>b_{\min}=-18+4f_0\frac{D_2}{D_0}=-18+\frac{36}{11}\,\frac{D_2}{D_0}.$$

No larger bound can be had from $D_2/D_0$ alone. To show this I hold $D_2/D_0$ and $w_1/w_3$ fixed, let $w_2/w_3$ grow, and adjust $w_4/w_0$ to keep the diffusivity ratio. Then $f_2\to0$ and $b\to b_{\min}$. The bound is thus approached but not reached at finite $w_2/w_3$.

For the present data

$b_{\min}=$ −6.55.

This is negative, so the diffusivity ratio alone does not fix the sign of $b$. Setting $b=0$ in the boxed formula gives $f_2=$ 0.364; a larger $f_2$ means enhancement. The assumed $f_2$ lies above this value.

The bound itself reaches zero at

$$\frac{D_2}{D_0}=\frac{18}{4f_0}=\frac{11}{2}.$$

From this ratio upwards the solute must speed up the solvent, whatever $f_2$ is. A few values show how the bound rises linearly:

| $D_2/D_0$ | $b_{\min}$ | $b$ at $f_2=1/2$ |
|---|---|---|
| 2 | −11.5 | −4.91 |
| 4 | −4.91 | 8.18 |
| 6 | 1.64 | 21.3 |

### Step 7: the made-up reading, part 3

The reading corresponds to $D_A(c)=$ 1.84 × 10⁻¹³ m²/s at $c=$ 1 percent. Read as a linear change, it means

$b_{\rm read}=$ −8.00.

This lies below $b_{\min}$. Solving the boxed formula for the correlation factor makes the conflict explicit:

$$f_2=1-\frac{4f_0\,D_2/D_0}{b_{\rm read}+18},$$

which gives $f_2=$ −0.145. A negative $f_2$ is impossible with positive frequencies, so the model with its stated premises rules the reading out.

I should check which premise carries this verdict. Suppose the solvent jumps of types $w_1$, $w_3$ and $w_4$ have the partial correlation factor $g f_0$ instead of $f_0$, while $w_0$ jumps keep $f_0$. The three products in the table of Step 1 are then multiplied by $g$, and Steps 2 to 4 give

$$b=-18+\frac{4g f_0}{1-f_2}\,\frac{D_2}{D_0}.$$

The slope of the bound becomes $4gf_0$. With $f_2$ left free, the reading is compatible with $f_2>0$ if

$$g<\frac{b_{\rm read}+18}{4f_0\,D_2/D_0},$$

that is, if $g$ is below 0.873. The rejection therefore rests on $g$ being at least 0.873, and a smaller partial correlation factor near the solute lowers the bound.

## Answers

1. $b=$ 4.91 and $D_A(c)=$ 2.098 × 10⁻¹³ m²/s.
2. $b>-18+4f_0D_2/D_0=$ −6.55, with $f_0=9/11$.
3. The reading, $b_{\rm read}=$ −8.00, is excluded when all solvent jumps have the partial correlation factor $f_0$. If $f_2$ is left free, it becomes admissible when the jumps near the solute have $g$ below 0.873.